# Oxygen chemical potential in a hot gas above an oxide

## Problem

A hafnium-oxide gate stack on silicon is annealed in a gas that contains oxygen. Whether the silicon-oxide interlayer can grow, and how much it costs to remove an oxygen atom from the oxide, depends on the chemical potential $\mu_{\rm O}$ of oxygen per atom. Treat the gas as ideal O$_2$ made of the isotope of mass 16, in equilibrium with the solid.

Let $E_0$ be the energy of the lowest vibrational level of the molecule without rotation. It includes the zero-point energy and is called here the molecular ground-state energy. Define

$$D(T,p)=\mu_{\rm O}-\tfrac12E_0 .$$

Use these data for the molecule: atomic mass 15.9949 u, bond length $r=1.2188$ angstrom and harmonic vibrational quantum $w=0.1929$ eV. The last two come from spin-unrestricted density-functional calculations with the PBE functional and the def2-TZVP basis. A fifth-degree polynomial was fitted to energies at seven bond lengths between 1.10 and 1.34 angstrom, and its minimum and curvature were taken. The digits shown belong to this functional and basis; convergence with a larger basis is not claimed, and part (e) shows how weakly $D$ depends on these two values.

(a) Express $\mu_{\rm O}$ through the partition function of one molecule.

(b) Find the translational, rotational, vibrational and spin factors.

(c) Show that $\mu_{\rm O}$ lies about 1.1 eV below $E_0/2$ at 1000 K and 1 bar. How does the answer change if energies are counted from the bottom of the potential well?

(d) Find how $D$ varies with pressure and temperature, and evaluate it for oxygen pressures down to $10^{-6}$ Torr.

(e) Estimate the effects left out, and say what the result means for an anneal.

## Solution

The algebra is in atomic units, $\hbar=m_e=e=1$. The molecular mass is $M$, the reduced mass is $\mu=M/4$, and $k$ is Boltzmann's constant.

### (a) From the partition function to the chemical potential

Let one O$_2$ molecule leave the gas and give two atoms to the solid, at fixed temperature and pressure. The Gibbs energy changes by $2\mu_{\rm O}-\mu_{{\rm O}_2}$. In equilibrium this first-order change vanishes, so

$$\mu_{\rm O}=\tfrac12\mu_{{\rm O}_2}.$$

The gas need not contain free atoms in any noticeable amount for this to hold.

Let $q$ be the partition function of one molecule, with energies counted from $E_0$. For $N$ independent, identical molecules in a volume $V$,

$$Z=\frac{q^N}{N!}\,e^{-NE_0/kT}.$$

The factor $1/N!$ is sufficient when the gas is so dilute that two molecules hardly ever compete for the same quantum state; the numbers in (c) confirm this. The free energy is

$$F=-kT\ln Z=NE_0-kT\left(N\ln q-\ln N!\right).$$

The chemical potential is the cost of one more molecule at fixed $T$ and $V$:

$$\mu_{{\rm O}_2}=F(N+1)-F(N)=E_0-kT\ln q+kT\ln(N+1)\simeq E_0-kT\ln\frac qN .$$

The last step needs $N\gg1$. Since $q$ is proportional to $V$, as (b) shows, the volume enters $F$ through the term $-NkT\ln V$. Hence

$$p=-\frac{\partial F}{\partial V}=\frac{NkT}{V},\qquad \frac VN=\frac{kT}{p}.$$

Halving $\mu_{{\rm O}_2}$ and subtracting $E_0/2$ gives

$$D=-\frac{kT}{2}\ln\frac qN .$$

The sign is negative because a molecule in a dilute gas has many more accessible states than there are molecules, $q\gg N$.

### (b) The four factors

**Translation.** In a cubic box of side $L$ the levels are $\pi^2(n_x^2+n_y^2+n_z^2)/(2ML^2)$, with positive integers $n_i$. The sum factorizes into three equal sums. For a large box each becomes a Gaussian integral:

$$\sum_{n=1}^{\infty}e^{-\pi^2n^2/(2ML^2kT)}\simeq\int_0^\infty e^{-\pi^2n^2/(2ML^2kT)}\,dn
=\frac12\sqrt{\frac{2ML^2kT}{\pi}}=L\sqrt{\frac{MkT}{2\pi}} .$$

With the thermal wavelength $\Lambda=\sqrt{2\pi/(MkT)}$, each sum is $L/\Lambda$, and their product is $q_{\rm tr}=V/\Lambda^3$. Therefore

$$\frac{q_{\rm tr}}N=\frac{kT}{p\Lambda^3}=\left(\frac{MkT}{2\pi}\right)^{3/2}\frac{kT}{p}.$$

**Spin.** The two outermost electrons of O$_2$ occupy the two degenerate $\pi^*$ orbitals, one in each, with parallel spins. The total spin is $S=1$, which has $2S+1=3$ states. As a check of the ordering within PBE, a closed-shell singlet at a bond length of 1.22 angstrom lies 1.65 eV above the triplet. That singlet is a single-determinant construction, and its energy is not a spectroscopic excitation energy. The value belongs to the def2-TZVP basis, and its convergence with a larger basis is not claimed; only the sign is used here.

The orbital part adds no further degeneracy. The triplet spin function is symmetric, so the orbital part must be the antisymmetric product of the two orbitals, and there is one such product. Thus

$$q_{\rm spin}=3 .$$

**Rotation.** A rigid rotor has levels $BN_r(N_r+1)$ with $B=1/(2\mu r^2)$ and degeneracy $2N_r+1$. Exchange symmetry of the nuclei removes half of them, as follows.

Let $\mathbf n$ be the unit vector along the molecular axis, and measure electron positions from the bond centre. The two $\pi^*$ orbitals have the form $xh$ and $yh$, where $x$ and $y$ are perpendicular to the axis and $h$ is odd along it. Their antisymmetric product is

$$(x_1y_2-y_1x_2)h_1h_2=\mathbf n\cdot(\mathbf r_1\times\mathbf r_2)\,h_1h_2 .$$

Swapping the nuclei means $\mathbf n\to-\mathbf n$ with the electrons held in place. Each $h$ changes sign, so $h_1h_2$ does not, while the triple product does. The filled shells are unchanged. The electronic function is therefore odd. The rotational function acquires $(-1)^{N_r}$, and the vibrational function depends on the bond length alone and is even. Nuclei of mass 16 are bosons with zero spin, so the total function must be even, which requires odd $N_r$.

Successive allowed values differ by 2, so the sum is half the integral:

$$q_{\rm rot}=\sum_{N_r\ {\rm odd}}(2N_r+1)e^{-BN_r(N_r+1)/kT}
\simeq\frac12\int_0^\infty(2x+1)e^{-Bx(x+1)/kT}dx .$$

With $u=x(x+1)$ and $du=(2x+1)dx$,

$$q_{\rm rot}\simeq\frac12\int_0^\infty e^{-Bu/kT}du=\frac{kT}{2B}.$$

This requires $kT\gg B$. The 2 in the denominator is the usual symmetry number of a molecule with two equal nuclei.

**Vibration.** Harmonic levels counted from the ground level are $nw$, with $n=0,1,2,\ldots$, so

$$q_{\rm vib}=\sum_{n=0}^\infty e^{-nw/kT}=\frac1{1-e^{-w/kT}} .$$

No factor $e^{-w/2kT}$ appears, because the zero-point energy is already in $E_0$.

Collecting the factors,

$$D=-\frac{kT}{2}\ln\left[\left(\frac{MkT}{2\pi}\right)^{3/2}\frac{kT}{p}\;\frac{kT}{2B}\;\frac{3}{1-e^{-w/kT}}\right].$$

### (c) The value at 1000 K and 1 bar

At 1000 K, $kT=0.08617$ eV. The mass gives $\Lambda=0.0976$ angstrom, and the volume per molecule is $kT/p=1.381\times10^5$ cubic angstrom. The translational logarithm is

$$\ln\frac{1.381\times10^5}{(0.0976)^3}=18.816 .$$

The argument is about $1.5\times10^8$ states per molecule, which justifies the use of $1/N!$.

The bond length gives $B=1.759\times10^{-4}$ eV, so

$$\ln\frac{kT}{2B}=\ln\frac{0.08617}{2(1.759\times10^{-4})}=5.501 .$$

For the vibration, $w/kT=0.1929/0.08617=2.24$, and $-\ln(1-e^{-2.24})=0.113$. The spin gives $\ln3=1.099$.

Multiplication of each logarithm by $-kT/2=-0.04309$ eV gives its share of $D$ (the sums are taken before rounding):

| Factor | Logarithm | Share of $D$ (eV) |
|---|---:|---:|
| Translation | 18.816 | −0.811 |
| Rotation | 5.501 | −0.237 |
| Spin | 1.099 | −0.047 |
| Vibration | 0.113 | −0.005 |
| Sum | 25.528 | −1.100 |

Thus

$$\boxed{\mu_{\rm O}(1000\ {\rm K},1\ {\rm bar})\simeq\tfrac12E_0-1.10\ {\rm eV}}$$

Translation supplies about three quarters of the shift. The vibration contributes little because its quantum exceeds $kT$.

**The other energy reference.** An electronic-structure calculation with fixed nuclei returns the bottom of the well, $E_{\min}$. In the harmonic approximation $E_0=E_{\min}+w/2$, so

$$\mu_{\rm O}-\tfrac12E_{\min}=D+\frac w4=-1.100+0.048=-1.052\ {\rm eV}.$$

Omitting the spin factor while keeping $E_0$ as reference would give $-1.053$ eV. The two values nearly coincide because $w/4$ happens to be close to $(kT/2)\ln3$ at this temperature. A value near $-1.05$ eV therefore does not by itself show that the spin was counted; the reference must be known too.

### (d) Pressure and temperature

Pressure appears once in the logarithm, as $1/p$. At fixed temperature,

$$D(T,p)=D(T,p_0)+\frac{kT}{2}\ln\frac p{p_0}.$$

At 1000 K each factor of ten in pressure changes $D$ by $0.04309\ln10=0.099$ eV. Since 1 bar is 750 Torr, a pressure of $10^{-6}$ Torr gives

$$D=-1.100-0.04309\ln(7.50\times10^8)=-1.98\ {\rm eV}.$$

The same rule gives $-1.68$ eV at $10^{-3}$ Torr and $-1.39$ eV at 1 Torr. In a mixture with an inert gas that is also ideal, $p$ is the partial pressure of oxygen.

For the temperature dependence at fixed pressure, write $D=-(kT/2)\mathcal L$, where $\mathcal L$ is the full logarithm. Translation contains $T^{5/2}$ and rotation contains $T$, so together they contribute $7/2$ to $T\,\partial\mathcal L/\partial T$. For the vibration, put $y=w/kT$, for which $T\,dy/dT=-y$:

$$T\frac{d}{dT}\left[-\ln(1-e^{-y})\right]=-\frac{1}{e^y-1}\,(-y)=\frac{y}{e^y-1}.$$

Therefore

$$\left(\frac{\partial D}{\partial T}\right)_p=-\frac k2\left[\mathcal L+\frac72+\frac{y}{e^y-1}\right].$$

At 1000 K and 1 bar the bracket is $25.53+3.50+0.27=29.30$, and the slope is $-0.00126$ eV/K. This is half the entropy per molecule, with a minus sign. Its magnitude exceeds $|D|/T=0.00110$ eV/K, so $D$ falls faster than in proportion to $T$. The full formula at 1 bar gives $-0.851$ eV at 800 K and $-1.486$ eV at 1300 K.

Two limits show the role of the vibration. For $kT\ll w$ its factor tends to 1, and the molecule behaves as a rigid rotor. For $kT\gg w$ the harmonic factor is $kT/w$ to leading order, the classical result. At 1000 K the factor is 1.12, close to its low-temperature limit of 1, whereas the classical expression would give 0.45. The high-temperature limit is formal for a real molecule, whose bond is anharmonic and eventually breaks.

### (e) What is left out, and what the result means

**Molecular data.** Since $q_{\rm rot}\propto r^2$, a bond 1% longer changes $D$ by about $-(kT/2)(0.02)=-0.0009$ eV. A vibrational quantum 5% larger changes it by $+0.0005$ eV. Modest errors of the PBE geometry therefore matter little for $D$. An error in the computed molecular energy is a separate matter: half of it enters $\mu_{\rm O}$ directly.

**Anharmonicity and stretching.** A Morse curve was matched to the second and third derivatives of the PBE curve at its minimum. Its vibrational levels were found by numerical diagonalization for each odd $N_r$, with the centrifugal energy included. Using their sum in place of $q_{\rm rot}q_{\rm vib}$ changes $D$ by $-0.0007$ eV.

**Rotational sum and reference.** The allowed $N_r=1,3,5,\ldots$ are midpoints of intervals of length 2. The leading correction to the midpoint rule adds $1/6$ to $q_{\rm rot}\simeq245$, which changes $D$ by about $-3\times10^{-5}$ eV. The lowest allowed level, $N_r=1$, lies $2B$ above $E_0$. Choosing it as the reference would shift the quoted difference by $B$ per atom, about 0.0002 eV.

**Other electronic states.** A singlet with two states at a rough 1 eV multiplies the electronic factor by $1+\tfrac23e^{-1/0.08617}$, which changes $D$ by about $-3\times10^{-7}$ eV. Suppose instead that the triplet is split into one lower and two upper states by a rough 0.0005 eV. Counted from the lower state, $D$ rises by one third of the splitting, about 0.0002 eV.

**Interactions.** To first order in density the volume per molecule is $kT/p+B_2$, where $B_2$ is the second virial coefficient. Because $(\partial\mu_{{\rm O}_2}/\partial p)_T=V/N$, the correction to $D$ is $B_2p/2$. A Lennard-Jones potential with rough parameters, diameter 3.5 angstrom and depth $k\times120$ K, gives $1\times10^{-5}$ eV at 1 bar when $B_2$ is integrated numerically.

**Dissociation.** Let $p_{\rm O}$ be the pressure of free atoms and $M_{\rm O}=M/2$ their mass. With a rough dissociation energy of 5 eV, a free atom lies 2.5 eV above $E_0/2$. The lowest term of the atom has spin 1 and orbital angular momentum 1, hence $3\times3=9$ states. Counting them as degenerate, and equating the chemical potential of the free atoms to $\mu_{\rm O}$, gives

$$p_{\rm O}=9kT\left(\frac{M_{\rm O}kT}{2\pi}\right)^{3/2}e^{(D-2.5\,{\rm eV})/kT}.$$

At 1000 K the ratio $p_{\rm O}/p$ is roughly $3\times10^{-10}$ at 1 bar and $10^{-5}$ at $10^{-6}$ Torr. With the measured dissociation energy, about 5.12 eV, and the fine-structure splitting of the atomic term, both ratios are about half as large. It grows at low pressure because $e^{D/kT}\propto\sqrt p$, but it remains negligible here.

**The anneal.** A temperature of 1000 K is a rough value for annealing such a stack. Pure oxygen at 1 bar is the strongly oxidizing end of the range considered. One part per million of oxygen in an inert gas at 1 bar is $7.5\times10^{-4}$ Torr, close to the $10^{-3}$ Torr case. At 1000 K a temperature error of 10 K moves $D$ by 0.013 eV at 1 bar and by 0.021 eV at $10^{-6}$ Torr, where the entropy per molecule is larger. A tenfold error in oxygen pressure moves it by 0.099 eV at either pressure. Both exceed the corrections to $D$ estimated above. The gas value of $\mu_{\rm O}$ applies only where the solid has come to equilibrium with the gas. It cannot hold at the buried interface while silicon and SiO$_2$ coexist there in local equilibrium, because the two solids then fix $\mu_{\rm O}$ themselves, at $(G_{{\rm SiO}_2}-G_{\rm Si})/2$. A rough estimate from tabulated formation data puts this about 3.8 eV below the gas value at 1000 K and 1 bar. The difference drives oxygen inward through the oxide. If the interface behaves as though it were exposed to a pressure lower by a factor of $10^m$, its chemical potential is lower by $0.099m$ eV at 1000 K; the gas model does not determine $m$.

For interlayer growth, Si + O$_2$ → SiO$_2$, the free-energy change is

$$\Delta G=G_{{\rm SiO}_2}-G_{\rm Si}-2\mu_{\rm O}
=G_{{\rm SiO}_2}-G_{\rm Si}-E_0-2D .$$

At 1000 K and 1 bar the term $-2D$ is $+2.20$ eV per formula unit. It is the entropy term of the gas, 2.52 eV, less its thermal enthalpy, 0.32 eV. The entropy outweighs the enthalpy, so the net effect is to weaken the drive to oxidize. Conversely, removing one oxygen atom from the oxide into the gas costs 1.10 eV less than it would with $\mu_{\rm O}=E_0/2$. These are the gas contributions at fixed free energies of the solids. The sign of $\Delta G$ also requires those free energies at the anneal temperature. By the rough estimate above, the gas value at 1000 K falls by only 0.88 eV between 1 bar and $10^{-6}$ Torr, so it still lies about 2.9 eV above the value fixed by Si and SiO$_2$. Growth from silicon and O$_2$ is then thermodynamically allowed over the whole pressure range considered, and its rate is set by the kinetics of oxygen transport and reaction. At the lowest oxygen pressures considered, loss of the interlayer as SiO vapour, Si + SiO$_2$ → 2SiO, may also matter; it is not treated here.
